# Classical nonradiative capture barrier of a defect with strong lattice relaxation: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: two equal parabolas, minima displaced, have the classical
# capture barrier  E_b = (lam - dE)^2 / (4 lam).
#   lam : relaxation energy on the final curve after a vertical transition (eV)
#   dE  : initial minimum minus final minimum, the thermal transition energy (eV)
# Lengths are in angstrom, force constants in eV/angstrom^2.
# The example moves one oxygen atom with a rough GaP optical phonon energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import ive

lam, dE = 0.60, 0.40
phonon = 0.05
mass_u = 15.999
T_room, T_cold = 300.0, 77.0
kB = const.k / const.e
kT = kB * T_room


def barrier_formula(relax, trans):
    return (relax - trans) ** 2 / (4 * relax)


# Force constant and displacement for the oxygen oscillator
mass = mass_u * const.atomic_mass
omega = phonon * const.e / const.hbar
force = mass * omega ** 2 / const.e * 1e-20
shift = np.sqrt(2 * lam / force)


def crossing(relax, trans):
    """Root search on the two curves: position, forward and reverse barrier."""
    d = np.sqrt(2 * relax / force)
    initial = lambda x: trans + 0.5 * force * x ** 2
    final = lambda x: 0.5 * force * (x - d) ** 2
    xc = brentq(lambda x: initial(x) - final(x), -5 * d, 5 * d, xtol=1e-14)
    return xc, initial(xc) - initial(0.0), final(xc) - final(d)


for relax, trans in [(0.6, 0.4), (0.6, 0.6), (0.6, 1.1), (0.25, 0.1), (1.3, 0.7)]:
    x_test, forward, backward = crossing(relax, trans)
    assert abs(forward - barrier_formula(relax, trans)) < 1e-10
    assert abs(backward - (relax + trans) ** 2 / (4 * relax)) < 1e-10
    d_test = np.sqrt(2 * relax / force)
    assert abs(x_test / d_test - (relax - trans) / (2 * relax)) < 1e-10
x_cross, E_b, E_rev = crossing(lam, dE)
assert 0 < x_cross < shift
assert abs(E_b - 0.017) < 0.0005

# Several modes: lowest point of the crossing surface, by constrained search
mode_force = np.array([4.0, 9.0, 20.0])
mode_relax = np.array([0.1, 0.2, 0.3])
mode_shift = np.sqrt(2 * mode_relax / mode_force)
rise = lambda q: 0.5 * np.sum(mode_force * q ** 2)
mode_gap = lambda q: dE + rise(q) - rise(q - mode_shift)
search = minimize(rise, np.array([0.1, -0.05, 0.08]), method="SLSQP",
                  constraints={"type": "eq", "fun": mode_gap},
                  options={"ftol": 1e-14, "maxiter": 500})
assert search.success and abs(mode_gap(search.x)) < 1e-7
assert abs(search.fun - barrier_formula(mode_relax.sum(), dE)) < 1e-6


# Classical thermal density of zero gap, from Boltzmann weights
def density_quadrature(temp):
    kt = kB * temp
    half_window = 1e-4
    gap = lambda x: dE + 0.5 * force * x ** 2 - 0.5 * force * (x - shift) ** 2
    lo = brentq(lambda x: gap(x) + half_window, -shift, 2 * shift, xtol=1e-14)
    hi = brentq(lambda x: gap(x) - half_window, -shift, 2 * shift, xtol=1e-14)
    weight = lambda x: np.exp(-0.5 * force * x ** 2 / kt)
    reach = 10 * np.sqrt(kt / force)
    inside = quad(weight, lo, hi, epsabs=0, epsrel=1e-11)[0]
    total = quad(weight, -reach, reach, epsabs=0, epsrel=1e-11)[0]
    return inside / total / (2 * half_window)


def density_formula(temp):
    kt = kB * temp
    return np.exp(-barrier_formula(lam, dE) / kt) / np.sqrt(4 * np.pi * lam * kt)


for temp in (T_cold, T_room, 600.0):
    assert abs(density_quadrature(temp) / density_formula(temp) - 1) < 1e-4


def apparent_energy(func, temp, step=1.0):
    """Minus the slope of ln(func) against 1/(kB T)."""
    hot, cold = temp + step, temp - step
    d_beta = 1 / (kB * hot) - 1 / (kB * cold)
    return -(np.log(func(hot)) - np.log(func(cold))) / d_beta


slope_classical = apparent_energy(density_quadrature, T_room)
assert abs(slope_classical - (E_b - kT / 2)) < 1e-5


# Quantum line strength per unit energy, averaged over one phonon spacing
def density_quantum(temp, quantum=phonon):
    S = lam / quantum
    p = round(dE / quantum)
    assert abs(p * quantum - dE) < 1e-10
    n = 1 / np.expm1(quantum / (kB * temp))
    z = 2 * S * np.sqrt(n * (n + 1))
    log_front = -S * (2 * n + 1) + z + 0.5 * p * np.log((n + 1) / n)
    return np.exp(log_front) * ive(p, z) / quantum


def oscillator_functions(x, count):
    h = np.zeros((count, x.size))
    h[0] = np.pi ** -0.25 * np.exp(-x ** 2 / 2)
    h[1] = np.sqrt(2) * x * h[0]
    for k in range(1, count - 1):
        h[k + 1] = np.sqrt(2 / (k + 1)) * x * h[k] - np.sqrt(k / (k + 1)) * h[k - 1]
    return h


# The same strength from overlap integrals of displaced oscillator functions
osc_length = np.sqrt(const.hbar / (mass * omega)) * 1e10
grid = np.linspace(-14, 20, 6001)
levels, p_example = 25, round(dE / phonon)
start = oscillator_functions(grid, levels)
end = oscillator_functions(grid - shift / osc_length, levels + p_example)
overlap = np.array([np.sum(start[n] * end[n + p_example]) * (grid[1] - grid[0])
                    for n in range(levels)])
for temp in (T_cold, T_room):
    boltz = np.exp(-np.arange(levels) * phonon / (kB * temp))
    explicit = np.sum(boltz * overlap ** 2) / boltz.sum() / phonon
    assert abs(explicit / density_quantum(temp) - 1) < 1e-6

# Slow lattice: the quantum strength must approach the classical density
slow_ratio = density_quantum(T_room, 0.005) / density_quadrature(T_room)
assert abs(slow_ratio - 1) < 5e-3
slope_quantum = apparent_energy(density_quantum, T_room)
ratio_room = density_quantum(T_room) / density_quadrature(T_room)
ratio_cold = density_quantum(T_cold) / density_quadrature(T_cold)
assert E_b < phonon / 2
assert ratio_cold > 2


# Neglected effects; y is the coordinate divided by the displacement
def changed_barrier(stiffness=1.0, cubic=0.0):
    initial = lambda y: dE + lam * stiffness * y ** 2
    final = lambda y: lam * (1 - y) ** 2 * (1 + cubic * (1 - y)) / (1 + cubic)
    yc = brentq(lambda y: initial(y) - final(y), 0, 1)
    return initial(yc) - dE


def mixed_barrier(coupling):
    def lower(y):
        a, b = dE + lam * y ** 2, lam * (1 - y) ** 2
        return (a + b) / 2 - np.sqrt((a - b) ** 2 / 4 + coupling ** 2)
    top = lower(np.linspace(0.02, 0.4, 200001)).max()
    bottom = lower(np.linspace(-0.1, 0.08, 200001)).min()
    return top - bottom


assert abs(changed_barrier() - E_b) < 1e-10
assert abs(mixed_barrier(0.0) - E_b) < 1e-8
coupling = 0.005
E_mixed = mixed_barrier(coupling)
assert 0 < E_mixed < E_b
level_shift = 0.05
kinetic = 1.5 * kT


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("relaxation energy", lam, "eV", 2)
show("thermal transition energy", dE, "eV", 2)
show("phonon energy (rough)", phonon, "eV", 3)
show("oxygen mass", mass_u, "u", 3)
show("force constant", force, "eV/angstrom^2", 3)
show("displacement of minima", shift, "angstrom")
show("crossing position", x_cross, "angstrom")
show("crossing / displacement", x_cross / shift, "")
show("vertical gap at initial minimum", dE - lam, "eV", 2)
show("vertical gap at final minimum", dE + lam, "eV", 2)
show("capture barrier", E_b, "eV", 5)
show("capture barrier", 1000 * E_b, "meV", 2)
show("reverse barrier", E_rev, "eV", 5)
show("reverse minus capture barrier", E_rev - E_b, "eV", 5)
show("three-mode barrier by search", search.fun, "eV", 5)
show("room temperature", T_room, "K", 0)
show("low temperature", T_cold, "K", 0)
show("kB T at 300 K", kT, "eV", 5)
show("Boltzmann factor at 300 K", np.exp(-E_b / kT), "")
show("Boltzmann factor at 77 K", np.exp(-E_b / (kB * T_cold)), "")
show("classical density at 300 K", density_quadrature(T_room), "1/eV")
show("classical density at 77 K", density_quadrature(T_cold), "1/eV")
show("classical apparent energy, 300 K", slope_classical, "eV", 5)
show("Huang-Rhys factor S", lam / phonon, "", 2)
show("phonons released p", p_example, "", 0)
show("zero-point energy", phonon / 2, "eV", 4)
show("quantum density at 300 K", density_quantum(T_room), "1/eV")
show("quantum density at 77 K", density_quantum(T_cold), "1/eV")
show("quantum/classical at 300 K", ratio_room, "", 3)
show("quantum/classical at 77 K", ratio_cold, "", 3)
show("quantum apparent energy, 300 K", slope_quantum, "eV", 5)
show("quantum/classical, 0.005 eV phonon", slow_ratio, "", 5)
show("barrier, initial frequency -10%", changed_barrier(0.9 ** 2), "eV", 5)
show("barrier, initial frequency +10%", changed_barrier(1.1 ** 2), "eV", 5)
show("barrier, cubic term -0.1", changed_barrier(cubic=-0.1), "eV", 5)
show("barrier, cubic term +0.1", changed_barrier(cubic=0.1), "eV", 5)
show("electronic coupling tried", coupling, "eV", 3)
show("barrier with that coupling", E_mixed, "eV", 5)
show("level shift tried", level_shift, "eV", 2)
show("barrier, transition energy lowered", crossing(lam, dE - level_shift)[1], "eV", 5)
show("barrier, transition energy raised", crossing(lam, dE + level_shift)[1], "eV", 5)
show("mean carrier kinetic energy, 300 K", kinetic, "eV", 5)
show("lattice barrier left for a carrier already at that energy", crossing(lam, dE + kinetic)[1], "eV", 5)
show("barrier if 0.60 eV were Stokes shift", crossing(lam / 2, dE)[1], "eV", 5)
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 159, in <module>
    assert abs(mixed_barrier(0.0) - E_b) < 1e-8
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program, not in the physics. With zero electronic coupling the lower energy surface has a sharp kink at the crossing, and the fixed grid, with points about 2e-6 apart in the scaled coordinate, could miss its top by up to a few 1e-7 eV, more than the allowed 1e-8 eV. The highest and lowest points are now found by a search that repeatedly narrows the grid around the best point. The tested quantity, the tolerance and all other tests are unchanged.

Repair:

```diff
@@ -147,10 +147,20 @@
 
 
+def highest(func, lo, hi):
+    """Maximum of a single-peaked function; the grid narrows around the peak."""
+    for _ in range(5):
+        y = np.linspace(lo, hi, 1001)
+        values = func(y)
+        best, step = y[np.argmax(values)], y[1] - y[0]
+        lo, hi = best - step, best + step
+    return values.max()
+
+
 def mixed_barrier(coupling):
     def lower(y):
         a, b = dE + lam * y ** 2, lam * (1 - y) ** 2
         return (a + b) / 2 - np.sqrt((a - b) ** 2 / 4 + coupling ** 2)
-    top = lower(np.linspace(0.02, 0.4, 200001)).max()
-    bottom = lower(np.linspace(-0.1, 0.08, 200001)).min()
+    top = highest(lower, 0.02, 0.4)
+    bottom = -highest(lambda y: -lower(y), -0.1, 0.08)
     return top - bottom
 
```

The mended program passes:

```
relaxation energy: 0.60 eV
thermal transition energy: 0.40 eV
phonon energy (rough): 0.050 eV
oxygen mass: 15.999 u
force constant: 9.568 eV/angstrom^2
displacement of minima: 0.3541 angstrom
crossing position: 0.0590 angstrom
crossing / displacement: 0.1667
vertical gap at initial minimum: -0.20 eV
vertical gap at final minimum: 1.00 eV
capture barrier: 0.01667 eV
capture barrier: 16.67 meV
reverse barrier: 0.41667 eV
reverse minus capture barrier: 0.40000 eV
three-mode barrier by search: 0.01667 eV
room temperature: 300 K
low temperature: 77 K
kB T at 300 K: 0.02585 eV
Boltzmann factor at 300 K: 0.5248
Boltzmann factor at 77 K: 0.0811
classical density at 300 K: 1.1887 1/eV
classical density at 77 K: 0.3627 1/eV
classical apparent energy, 300 K: 0.00374 eV
Huang-Rhys factor S: 12.00
phonons released p: 8
zero-point energy: 0.0250 eV
quantum density at 300 K: 1.2897 1/eV
quantum density at 77 K: 1.3105 1/eV
quantum/classical at 300 K: 1.085
quantum/classical at 77 K: 3.613
quantum apparent energy, 300 K: -0.00157 eV
quantum/classical, 0.005 eV phonon: 1.00123
barrier, initial frequency -10%: 0.01395 eV
barrier, initial frequency +10%: 0.01949 eV
barrier, cubic term -0.1: 0.01801 eV
barrier, cubic term +0.1: 0.01565 eV
electronic coupling tried: 0.005 eV
barrier with that coupling: 0.01310 eV
level shift tried: 0.05 eV
barrier, transition energy lowered: 0.02604 eV
barrier, transition energy raised: 0.00937 eV
mean carrier kinetic energy, 300 K: 0.03878 eV
lattice barrier left for a carrier already at that energy: 0.01083 eV
barrier if 0.60 eV were Stokes shift: 0.00833 eV
every check passed
```
